# Combined Scattering Mechanisms: Resistivity Is at Least the Sum

## Result

Let the same electrons be scattered by several independent elastic mechanisms. Let \(\rho_i\) be the resistivity that mechanism \(i\) would give alone, and \(\rho\) the resistivity with all of them present. In zero magnetic field, within the linearized Boltzmann equation,

\[
\rho\;\ge\;\sum_i\rho_i .
\]

All these resistivities refer to the same bands, carrier density, temperature and screening. The transition rates must be symmetric, \(W_{kk'}=W_{k'k}\), and must add, \(W=\sum_iW_i\).

The reason is visible in two parallel channels of equal weight. Mechanism 1 gives them resistances 1 and 3, and mechanism 2 gives 3 and 1. Each mechanism alone yields \(1/(1+1/3)=3/4\), and the sum is \(3/2\). Together they give both channels resistance 4, hence a total of 2. Each mechanism alone lets the current choose its easy channel, and the two choices conflict.

## The linearized equation

Let \(k\) label states, including spin, in a volume \(V\). The electron charge is \(-e\) and the field \(F\) points along \(x\). Write

\[
f_k=f^0_k+w_k\Phi_k,\qquad w=-\frac{\partial f^0}{\partial\varepsilon}>0 .
\]

In the steady state the change due to the force \(-eF\) balances the collisions:

\[
-\frac{eF}{\hbar}\frac{\partial f^0}{\partial k_x}
=-\sum_{k'}W_{kk'}\left[f_k(1-f_{k'})-f_{k'}(1-f_k)\right].
\]

The products \(f_kf_{k'}\) cancel because \(W\) is symmetric, leaving \(f_k-f_{k'}\). Elastic collisions connect states of equal energy, so \(f^0_k=f^0_{k'}\) and \(w_k=w_{k'}\). With \(\partial f^0/\partial k_x=-\hbar v_xw\), the left side is \(eFv_xw\). Therefore

\[
(P\Phi)_k\equiv w_k\sum_{k'}W_{kk'}(\Phi_k-\Phi_{k'})=FX_k,
\qquad X_k=-ev_{x,k}w_k .
\]

With \(\langle a,b\rangle=\sum_ka_kb_k\), the current density is

\[
j=\frac1V\sum_k(-ev_{x,k})w_k\Phi_k=\frac{\langle X,\Phi\rangle}{V}.
\]

## Symmetry and solvability

In \(\langle\Phi,P\Psi\rangle\), exchange the labels \(k,k'\) and average the two expressions. Since \(w_kW_{kk'}\) is symmetric,

\[
\langle\Phi,P\Psi\rangle=\frac12\sum_{kk'}w_kW_{kk'}
(\Phi_k-\Phi_{k'})(\Psi_k-\Psi_{k'}).
\]

So \(P\) is symmetric and \(\langle\Phi,P\Phi\rangle\ge0\). This form vanishes when \(\Phi\) is constant on each set of states connected by scattering. Such a function carries no current if the set is a closed energy surface, because the state weight is proportional to \(dS/|\mathbf v|\) and \(\oint\mathbf v\,dS/|\mathbf v|=\oint\hat{\mathbf n}\,dS=0\). The equation \(P\Phi=FX\) then has a solution.

If a mechanism leaves some current undamped, its resistivity is zero. The minimum below is then zero, and the argument still holds.

## The variational principle

Define

\[
R[\Phi]=V\frac{\langle\Phi,P\Phi\rangle}{\langle X,\Phi\rangle^2}.
\]

Let \(\Phi_*\) solve \(P\Phi_*=FX\). Since \(\langle\Phi+t\Phi_*,P(\Phi+t\Phi_*)\rangle\ge0\) for every real \(t\), the discriminant of this quadratic in \(t\) cannot be positive:

\[
\langle\Phi,P\Phi_*\rangle^2\le
\langle\Phi,P\Phi\rangle\langle\Phi_*,P\Phi_*\rangle .
\]

Insert \(P\Phi_*=FX\) on both sides:

\[
F^2\langle X,\Phi\rangle^2\le
\langle\Phi,P\Phi\rangle\,F\langle X,\Phi_*\rangle .
\]

Division gives

\[
R[\Phi]\ge\frac{VF}{\langle X,\Phi_*\rangle}=\frac Fj=\rho ,
\]

with equality at \(\Phi=\Phi_*\). Physically, \(\langle\Phi_*,P\Phi_*\rangle=F\langle X,\Phi_*\rangle=VjF\) is the Joule power. The solution has the least dissipation quotient at a given current.

## The sum of mechanisms

Because the rates add, \(P=\sum_iP_i\). The driving vector \(X\) contains no scattering rate, so it is common to all the problems. Hence \(R[\Phi]=\sum_iR_i[\Phi]\), and at the combined solution

\[
\rho=\sum_iR_i[\Phi_*]\ge\sum_i\min_\Phi R_i[\Phi]=\sum_i\rho_i .
\]

This is the proof. The excess can also be found when each separate equation is solvable. Scale the combined solution to \(\phi\) and the separate ones to \(\phi_i\), so that \(\langle X,\phi\rangle=\langle X,\phi_i\rangle=1\). Then \(P_i\phi_i=(\rho_i/V)X\). With \(\delta_i=\phi-\phi_i\), the cross term in \(\langle\phi,P_i\phi\rangle\) is \(2(\rho_i/V)\langle X,\delta_i\rangle=0\), so

\[
\rho-\sum_i\rho_i=V\sum_i\langle\delta_i,P_i\delta_i\rangle .
\]

Equality requires \(P_i\delta_i=0\) for every \(i\): one distribution must solve all the separate problems, apart from functions that the mechanism does not damp.

## Anisotropic crystals and heat flow

With the field direction fixed, the quantity called \(\rho\) above is \(1/\sigma_{xx}\). A long bar instead fixes the current direction. Let \(X_a\) be the driving vectors of several currents, and \(L_{ab}=\langle X_a,P^{-1}X_b\rangle/V\). Minimize \(V\langle\Phi,P\Phi\rangle\) subject to \(\langle X_a,\Phi\rangle=u_a\). The minimizer obeys \(P\Phi=\sum_a\lambda_aX_a\), since any change \(\delta\) with all \(\langle X_a,\delta\rangle=0\) then adds \(V\langle\delta,P\delta\rangle\ge0\). The constraints give \(u=VL\lambda\), and the minimum is

\[
V\sum_a\lambda_au_a=u\cdot L^{-1}u .
\]

For the three components of electric current, \(L^{-1}\) is the resistivity tensor. The argument of the last section gives \(u\cdot\rho u\ge\sum_iu\cdot\rho_iu\) for every direction \(u\).

For heat, take \(X_1=-ev_xw\) and \(X_2=(\varepsilon-\mu)v_xw\), where \(\mu\) is the chemical potential. The driving forces are \(F\), which now includes \(\nabla\mu/e\), and \(-\nabla T/T\). At zero electric current, \(-\nabla T/T=(L^{-1})_{22}J_2\), so the electronic thermal conductivity obeys \(1/\kappa_e=T(L^{-1})_{22}\). Thus \(1/\kappa_e\ge\sum_i1/\kappa_{e,i}\). Heat carried by the lattice is not included.

## Spherical bands

Let \(\varepsilon=\hbar^2k^2/2m\), and let \(W\) depend on the scattering angle \(\theta\). Averaging over azimuth replaces \(v_x'\) by \(v_x\cos\theta\). Hence \(\Phi=-eFv_x\tau\) solves the equation, with

\[
\nu=\frac1\tau=\sum_{k'}W_{kk'}(1-\cos\theta).
\]

Let \(g\propto\sqrt\varepsilon\) be the total density of states. The angular average of \(v_x^2\) is \(2\varepsilon/3m\), so

\[
\sigma=\frac{2e^2}{3m}\int g\,\varepsilon\,w\,\tau\,d\varepsilon .
\]

Integration by parts gives \(n=\int gf^0d\varepsilon=\frac23\int g\varepsilon w\,d\varepsilon\). Therefore

\[
\rho=\frac{m}{ne^2\langle1/\nu\rangle},\qquad
\langle A\rangle=\frac{\int\varepsilon^{3/2}wA\,d\varepsilon}{\int\varepsilon^{3/2}w\,d\varepsilon}.
\]

The trial function \(\Phi=v_x\), a rigid displacement of the distribution, gives an upper bound. Here \(\langle\Phi,P\Phi\rangle=Vn\langle\nu\rangle/m\) and \(\langle X,\Phi\rangle=-eVn/m\), so \(\rho\le m\langle\nu\rangle/(ne^2)\).

For two mechanisms whose rates vary little across the thermal window, write \(\nu_i=\bar\nu_i(1+x_i)\), with \(\langle x_i\rangle=0\) and \(p_i=\bar\nu_i/(\bar\nu_1+\bar\nu_2)\). To second order, \(1/\langle1/\nu_i\rangle=\bar\nu_i(1-\langle x_i^2\rangle)\), and the same holds for the total with \(x=p_1x_1+p_2x_2\). Using \(p_i-p_i^2=p_1p_2\),

\[
\frac{\rho-\rho_1-\rho_2}{\rho}\simeq p_1p_2\langle(x_1-x_2)^2\rangle
\simeq p_1p_2\frac{\pi^2}{3}(k_BT)^2
\left[\frac{d\ln(\nu_1/\nu_2)}{d\varepsilon}\right]^2_{\varepsilon=\mu}.
\]

The factor \(\pi^2(k_BT)^2/3\) is the leading energy variance in the window \(w\), for \(k_BT\ll\mu\). The excess vanishes in this limit: with elastic scattering alone, a strongly degenerate spherical metal has additive resistivities.

A non-spherical metal need not. Take a two-dimensional band \(\varepsilon=k^2/2r(\theta)^2\), where \(\theta\) is now the polar angle of \(\mathbf k\), and a single contour with \(r=1+0.20\cos(2\theta-0.5)+0.15\cos4\theta\). Let \(W_1=1\) and \(W_2=(q^2+0.5)^{-2}\), with \(q=|\mathbf k-\mathbf k'|\), in model units. Solving the linear equations at 60 angles gives an excess of 4.2% of the combined \(1/\sigma_{xx}\). This number belongs to the model alone.

## Where the inequality fails

A magnetic field adds an antisymmetric operator \(BA\) to \(P\), so the minimum principle used above no longer applies. Consider two equal mechanisms. Since \(2P_1+BA=2(P_1+\tfrac B2A)\), their combined resistivity is \(2\rho_1(B/2)\). If \(\rho_1\) rises with field, this is less than \(2\rho_1(B)\). On the warped contour, with \(W_1\) alone and the field term \((6/r^2)\,\partial\Phi/\partial\theta\) per state, which is antisymmetric for the state weight \(r^2d\theta\) (about one radian of turning between collisions for one mechanism), the combined \(\rho_{xx}\) lies below the sum by 4.6% of its own value.

Interference also breaks the premise. If potentials \(U_1\) and \(U_2=-U_1/2\) sit on the same sites, the rate is proportional to \(|U_1+U_2|^2=U_1^2/4\). Then \(\rho=\rho_1/4\), while \(\rho_1+\rho_2=5\rho_1/4\). For uncorrelated positions the cross terms average to zero. Finally, a dopant that adds carriers changes \(X\), so samples of different density cannot be compared through this theorem.

## Example: antimony-doped magnesium silicide

Mg₂Si doped with Sb is an n-type thermoelectric silicide, with Sb as the donor. The parameters are rough typical values: three valleys with masses \(0.70\,m_0\) along the axis and \(0.25\,m_0\) across it, static dielectric constant \(\kappa=20\), deformation potential \(\Xi=12\) eV, density 2.0 g/cm³ and sound velocity \(7.7\times10^5\) cm/s. The spherical mass with the same density of states is \((0.70\times0.25^2)^{1/3}m_0=0.352\,m_0\). Each electron comes from one ionized donor, and \(n=2\times10^{19}\) cm⁻³ at 300 K.

For one valley and one spin, \(D(\varepsilon)=(2m)^{3/2}\sqrt\varepsilon/(4\pi^2\hbar^3)\). Acoustic phonons are treated as elastic. Equipartition gives a mean-square strain \(k_BT/CV\) per mode, where \(C\) is mass density times sound velocity squared. The golden rule then gives

\[
\nu_{\rm ac}=\frac{2\pi}{\hbar}D(\varepsilon)\frac{\Xi^2k_BT}{C}.
\]

The potential energy of an electron near a donor is \(U(q)=-e^2/[\epsilon_0\kappa(q^2+q_s^2)]\), with \(q_s^2=e^2(dn/d\mu)/(\epsilon_0\kappa)\). Since \(q^2=2k^2(1-\cos\theta)\), the angular integral in the Born approximation gives

\[
\nu_{\rm imp}=\frac{2\pi n}{\hbar}D(\varepsilon)
\frac{1}{8k^4}\left(\frac{e^2}{\epsilon_0\kappa}\right)^2
\left[\ln(1+b)-\frac b{1+b}\right],\quad b=\frac{4k^2}{q_s^2}.
\]

Root finding for the density gives \(\mu=0.018\) eV above the band edge and a screening length \(1/q_s=1.43\) nm. At the mean transport energy \(\langle\varepsilon\rangle=0.079\) eV the rates are comparable: \(9.6\times10^{12}\) and \(8.0\times10^{12}\) s⁻¹. Gauss–Legendre integration over energy then gives, in mΩ cm,

\[
\rho_{\rm ac}=0.533,\quad\rho_{\rm imp}=0.491,\quad
\rho_{\rm ac}+\rho_{\rm imp}=1.023,\quad\rho=1.155 .
\]

The excess is 0.132 mΩ cm, or 11% of the combined resistivity. The mobility is 270 cm²/Vs; adding the separate resistivities would give 305. Conversely, subtracting \(\rho_{\rm ac}\) from \(\rho\) leaves 0.622 mΩ cm, which exceeds the true \(\rho_{\rm imp}\) by 27%. The rigid-displacement upper bound is 1.163 mΩ cm, only 0.7% above the combined value, which thus lies much nearer to this bound than to the lower one.

At 300 K the excess is 18% for \(5\times10^{18}\) cm⁻³ and 4% for \(10^{20}\) cm⁻³, with the donor density equal to \(n\) in each case. The fall follows the trend toward the degenerate limit, though screening and the balance of mechanisms change too. That limit is not yet reached: at \(10^{20}\) cm⁻³, \(\mu\) is only \(3.9\,k_BT\), and the second-order formula gives 6.5% instead of 4%. At fixed \(n=2\times10^{19}\) cm⁻³ the excess is 15% at 500 K and 14% at 800 K. Between 300 and 800 K the ratio \(\rho_{\rm ac}/\rho_{\rm imp}\) grows from 1.1 to 6.8.

## The model beside the real material

One important omission is scattering by polar optical phonons, here of energy 0.043 eV. It is inelastic, but the theorem extends to it if the phonons stay in equilibrium. Detailed balance makes the equilibrium flux \(\Pi_{kk'}=f^0_k(1-f^0_{k'})W_{kk'}\) symmetric. To first order \(f/(1-f)\) is multiplied by \(1+\Phi/k_BT\), so the net flux from \(k\) to \(k'\) is \(\Pi_{kk'}(\Phi_k-\Phi_{k'})/k_BT\). This replaces \(w_kW_{kk'}(\Phi_k-\Phi_{k'})\), and the proof is unchanged. Inelastic rates can vary strongly within \(k_BT\) of the Fermi level, so even a strongly degenerate spherical metal can then show an excess.

With the standard polar coupling, proportional to \((1/\kappa_\infty-1/\kappa)/q^2\) and \(\kappa_\infty=13\), the rigid-displacement trial bounds the separate polar resistivity by 0.79 mΩ cm. Static carrier screening, which adds \(e^2(dn/d\mu)/(\epsilon_0q^2)\) to both dielectric constants, lowers the bound to 0.32. The same trial serves all three mechanisms, so its bounds add. With the acoustic and impurity rates kept as above, the total therefore lies between 1.16 and 1.49 mΩ cm if the polar coupling is screened, or 1.16 and 1.95 if it is not. The mobility could thus fall to about 210 or 160 cm²/Vs. Grain boundaries, compensating defects and scattering between valleys, all absent here, would reduce it further.

Other limits of the model can be judged from these estimates:

- Solving the angular problem on the ellipsoidal valleys at 0.079 eV gives 0.92 of the spherical resistivity, and an excess of 1.3% within that single energy.
- The largest acoustic phonon energy at that wave number is about a third of \(k_BT\), so elasticity is approximate.
- The acoustic coupling is left unscreened, with \(\Xi\) taken as an effective constant. Static screening acts only on the part of the coupling that shifts all three valleys alike; it multiplies that part of the rate at each \(q\) by \([q^2/(q^2+q_s^2)]^2\) and leaves the shear part unchanged. If the whole coupling were screened, the combined resistivity would fall to 0.92 mΩ cm. The separate \(\rho_{\rm ac}\) would then have no finite nonzero value in this model: the rate falls as \(\varepsilon^{5/2}\) at the band edge, so \(\langle1/\nu_{\rm ac}\rangle\) diverges logarithmically. If 30% of the rate is unscreened shear, \(\rho_{\rm ac}=0.34\), the combined value is 0.99 mΩ cm and the excess is 16%.
- The screening formula in \(U(q)\) holds for small \(q\). With the static response of free electrons at each \(q\) instead, and the acoustic rate unchanged, \(\rho_{\rm imp}\) rises to 0.60 mΩ cm and the excess stays at 11%.
- The Coulomb strength \(e^2/(4\pi\epsilon_0\kappa\hbar v)=0.39\) is not small, which makes the Born value of \(\rho_{\rm imp}\) uncertain. Phase shifts for the same screened potential raise \(\rho_{\rm imp}\) to about 0.63 and the combined resistivity to about 1.36 mΩ cm, with an excess of 14%; the screening length would itself readjust somewhat beyond the Born approximation.
- Nonparabolicity is left out. The mean transport energy is about 10% of the low-temperature gap of roughly 0.75 eV, or 13% of the roughly 0.6 eV at 300 K, but that gap is indirect, and nonparabolicity depends on the distances between bands at the same wave vector. The ratio therefore does not show that the effect is small.
- At the mean transport energy, wave number times mean free path is 14, or 8 if every collision is counted and not only the loss of momentum. This supports the Boltzmann description there; it is less secure for the slowest electrons.
- At 800 K, with a rough gap of 0.60 eV and hole mass \(m_0\), holes number \(6\times10^{16}\) cm⁻³, or 0.3% of the electrons. This number depends strongly on the gap: lowering it by 0.1 eV gives about four times as many holes. The value 0.60 eV is probably too large at this temperature. The gap of Mg₂Si is commonly reported to shrink by about \(5\) to \(6\times10^{-4}\) eV/K from 0.77 eV, which leaves 0.3 to 0.4 eV at 800 K and, at the same electron density, some \(2\) to \(5\times10^{18}\) holes per cm³, roughly 8 to 25% of the electrons. The single-carrier numbers at 800 K then describe the model and not the material.

These corrections change the resistivities. Within the linearized Boltzmann equation and in zero magnetic field, the inequality stands as long as the equilibrium fluxes \(\Pi_{kk'}\) are symmetric and add, the phonons stay in equilibrium, and the bands, carrier density, temperature and screening are held fixed.

Numerical values quoted here were computed with a short program.
